# Induced vacuum charge of a one-dimensional Dirac square well: a numerical check

```python
"""Vacuum charge of a one-dimensional Dirac square well.

Result under test: with all states E < -m filled and gap levels empty,
  N = ((delta_plus(0) - delta_minus(0))/pi - N_b)/2
is the induced electron number (charge -e N). It rises by one at
  V_n = m + sqrt(m^2 + (n pi/(2a))^2).
H = sigma_2 p + sigma_3 m + V, V = -V0 for |x| < a, otherwise zero.
delta_plus/minus: sum of even and odd phase shifts in the upper/lower
continuum; N_b: number of levels in the gap; k: outside wave number.
Units hbar = c = m = 1.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

M = 1.0


def inside_functions(energy, depth, a):
    """Return cos(2qa) and sin(2qa)/q, also for imaginary q."""
    w = energy + depth
    q = np.sqrt(w * w - M * M + 0j)
    return np.cos(2 * q * a).real, (np.sin(2 * q * a) / q).real


def phase_modulo(k, sign, depth, a):
    energy = sign * np.sqrt(k * k + M * M)
    c, s = inside_functions(energy, depth, a)
    y = (energy * (energy + depth) - M * M) * s / k
    return np.arctan2(y, c) - 2 * k * a


def threshold_phase(sign, depth, a):
    """Follow the phase continuously from large k to the threshold."""
    k = np.geomspace(1e3, 1e-7, 30000)
    phase = np.unwrap(phase_modulo(k, sign, depth, a))
    limit = sign * 2 * a * depth
    phase += 2 * np.pi * np.round((limit - phase[0]) / (2 * np.pi))
    assert abs(phase[0] - limit) < 1e-3
    return phase[-1]


def gap_levels(depth, a):
    def condition(energy):
        c, s = inside_functions(energy, depth, a)
        kappa = np.sqrt(M * M - energy * energy)
        return kappa * c - (energy * (energy + depth) - M * M) * s

    grid = -M * np.cos(np.linspace(1e-5, np.pi - 1e-5, 6000))
    values = condition(grid)
    places = np.where(values[:-1] * values[1:] < 0)[0]
    return np.array([brentq(condition, grid[i], grid[i + 1], xtol=1e-14)
                     for i in places])


def vacuum_number(depth, a):
    plus = threshold_phase(1, depth, a)
    minus = threshold_phase(-1, depth, a)
    levels = gap_levels(depth, a)
    number = 0.5 * ((plus - minus) / np.pi - len(levels))
    return number, plus, minus, levels


def critical_depth(n, a):
    return M + np.sqrt(M * M + (n * np.pi / (2 * a))**2)


def integrated_phase(energy, depth, a):
    """Sum of parity phases from numerical integration of the equation."""
    w = energy + depth
    k = np.sqrt(energy**2 - M**2)

    def rhs(x, y):
        return [(w + M) * y[1], (M - w) * y[0]]

    ends = [solve_ivp(rhs, (0, a), start, rtol=1e-10, atol=1e-12).y[:, -1]
            for start in ([1.0, 0.0], [0.0, 1.0])]
    ratio = (energy + M) / k
    even = np.arctan2(-ratio * ends[0][1], ends[0][0]) - k * a
    odd = np.arctan2(ends[1][0], ratio * ends[1][1]) - k * a
    return even + odd


def ring_data(depth, a, length=30.0, nmax=240, cutoff=20.0):
    """Diagonalize on a ring; count with energy and kinetic cutoffs."""
    p = 2 * np.pi * np.arange(-nmax, nmax + 1) / length
    difference = p[:, None] - p[None, :]
    v = -depth * 2 * a / length * np.sinc(difference * a / np.pi)
    one = np.eye(len(p))
    # A constant phase change of the lower component makes H real.
    h = np.block([[v + M * one, np.diag(p)], [np.diag(p), v - M * one]])
    energies, vectors = np.linalg.eigh(h)
    sea = energies < -M + 1e-6
    upper = energies > M
    gap = energies[~sea & ~upper]
    free = np.exp(-((p * p + M * M) / cutoff**2)**2)
    weight = np.exp(-(energies / cutoff)**4)
    change_minus = weight[sea].sum() - free.sum()
    change_plus = weight[upper].sum() - free.sum()
    kinetic = (vectors**2 * np.tile(free, 2)[:, None]).sum(axis=0)
    number_kinetic = 0.5 * (kinetic[sea].sum() - kinetic[~sea].sum())
    return (gap, int(sea.sum()) - len(p), change_minus, change_plus,
            number_kinetic)


# Phase formula against direct integration, in both continua.
for energy in (-4.0, -2.2, -1.3, 1.4, 3.0):
    k = np.sqrt(energy**2 - M**2)
    formula = phase_modulo(k, np.sign(energy), 3.5, 1.0)
    direct = integrated_phase(energy, 3.5, 1.0)
    assert abs(np.sin(formula - direct)) < 1e-7

# Integer law and completeness for several widths and depths.
for a_test in (0.6, 1.0, 2.0):
    for depth in (1.0, 3.0, 5.0, 8.0):
        number, plus, minus, levels = vacuum_number(depth, a_test)
        dived = sum(critical_depth(n, a_test) < depth
                    for n in range(1, 40))
        assert abs(number - dived) < 1e-3
        assert abs(-minus / np.pi - 0.5 - dived) < 1e-3
        assert abs((plus + minus) / np.pi - len(levels) + 1) < 1e-3

a = 1.0
print(f"half-width a = {a:.1f} hbar/(mc)")
for n in (1, 2, 3):
    print(f"critical depth V_{n} = {critical_depth(n, a):.4f} mc^2")

for depth in (2.5, 3.5, 5.0):
    number, plus, minus, levels = vacuum_number(depth, a)
    gap, count, ring_minus, ring_plus, kinetic = ring_data(depth, a)
    local = 2 * a * depth / np.pi
    change_minus = -local - minus / np.pi - 0.5
    change_plus = local - plus / np.pi - 0.5
    assert len(gap) == len(levels)
    assert np.max(np.abs(gap - levels)) < 3e-3
    assert count == round(number)
    # Finite cutoff leaves errors of a few times 0.01 at most.
    assert abs(ring_minus - change_minus) < 0.05
    assert abs(ring_plus - change_plus) < 0.05
    assert abs(kinetic - number) < 0.05
    raw = 0.5 * (change_minus - change_plus - len(levels))
    print(f"depth V0 = {depth:.1f} mc^2")
    print("  gap levels =", " ".join(f"{e:.4f}" for e in levels), "mc^2")
    print(f"  number of gap levels N_b = {len(levels)}")
    print(f"  delta_plus(0)/pi = {plus / np.pi:.3f}")
    print(f"  delta_minus(0)/pi = {minus / np.pi:.3f}")
    print(f"  2 a V0/pi = {local:.4f} (number)")
    print(f"  lower change, phases = {change_minus:.4f} states")
    print(f"  lower change, ring = {ring_minus:.4f} states")
    print(f"  upper change, phases = {change_plus:.4f} states")
    print(f"  upper change, ring = {ring_plus:.4f} states")
    print(f"  N with energy cutoff, phases = {raw:.4f} electrons")
    print(f"  N with kinetic cutoff, ring = {kinetic:.4f} electrons")
    print(f"  N from phases and levels = {number:.3f} electrons")

# The first entrance into the lower continuum.
v1 = critical_depth(1, a)
step = 0.001
below = vacuum_number(v1 - step, a)
above = vacuum_number(v1 + step, a)
assert abs(below[0]) < 1e-3 and abs(above[0] - 1) < 1e-3
assert len(below[3]) - len(above[3]) == 1
kappa = 2 * M * a * (v1 - M) / (v1 - 2 * M) * step
approach = kappa**2 / (2 * M)
distance = below[3][0] + M
assert abs(distance / approach - 1) < 0.03
print(f"distance from V_1 on each side = {step:.3f} mc^2")
print(f"N below V_1 = {below[0]:.3f} electrons")
print(f"N above V_1 = {above[0]:.3f} electrons")
print(f"N_b below, above V_1 = {len(below[3])}, {len(above[3])}")
print(f"E + m below V_1, solved = {distance:.4e} mc^2")
print(f"E + m below V_1, formula = {approach:.4e} mc^2")

rest_mev = sc.m_e * sc.c**2 / sc.e / 1e6
length_pm = sc.hbar / (sc.m_e * sc.c) * 1e12
print(f"V_1 converted = {v1 * rest_mev:.4f} MeV")
print(f"full width 2a converted = {2 * a * length_pm:.4f} pm")
print("all tests passed")
```

Output:

```
half-width a = 1.0 hbar/(mc)
critical depth V_1 = 2.8621 mc^2
critical depth V_2 = 4.2969 mc^2
critical depth V_3 = 5.8173 mc^2
depth V0 = 2.5 mc^2
  gap levels = -0.7843 0.1644 0.9655 mc^2
  number of gap levels N_b = 3
  delta_plus(0)/pi = 2.500
  delta_minus(0)/pi = -0.500
  2 a V0/pi = 1.5915 (number)
  lower change, phases = -1.5915 states
  lower change, ring = -1.5964 states
  upper change, phases = -1.4085 states
  upper change, ring = -1.4058 states
  N with energy cutoff, phases = -1.5915 electrons
  N with kinetic cutoff, ring = -0.0000 electrons
  N from phases and levels = -0.000 electrons
depth V0 = 3.5 mc^2
  gap levels = -0.5472 0.4462 mc^2
  number of gap levels N_b = 2
  delta_plus(0)/pi = 2.500
  delta_minus(0)/pi = -1.500
  2 a V0/pi = 2.2282 (number)
  lower change, phases = -1.2282 states
  lower change, ring = -1.2357 states
  upper change, phases = -0.7718 states
  upper change, ring = -0.7686 states
  N with energy cutoff, phases = -1.2282 electrons
  N with kinetic cutoff, ring = 0.9997 electrons
  N from phases and levels = 1.000 electrons
depth V0 = 5.0 mc^2
  gap levels = -0.5684 0.4457 mc^2
  number of gap levels N_b = 2
  delta_plus(0)/pi = 3.500
  delta_minus(0)/pi = -2.500
  2 a V0/pi = 3.1831 (number)
  lower change, phases = -1.1831 states
  lower change, ring = -1.1953 states
  upper change, phases = -0.8169 states
  upper change, ring = -0.8133 states
  N with energy cutoff, phases = -1.1831 electrons
  N with kinetic cutoff, ring = 1.9983 electrons
  N from phases and levels = 2.000 electrons
distance from V_1 on each side = 0.001 mc^2
N below V_1 = 0.000 electrons
N above V_1 = 1.000 electrons
N_b below, above V_1 = 3, 2
E + m below V_1, solved = 9.1699e-06 mc^2
E + m below V_1, formula = 9.3309e-06 mc^2
V_1 converted = 1.4625 MeV
full width 2a converted = 0.7723 pm
all tests passed
```
